# Where Ionic and Electronic Pockels Contributions Cancel in Gallium Arsenide: verification in Python

```python
"""
Result under test: the undamped ionic and electronic Pockels contributions
cancel at the drive frequency f0 = f_TO*sqrt(1 + C), for C > -1 and C != 0.

C       Faust-Henry coefficient: static ionic / electronic Pockels response
f_TO    transverse optical frequency (THz); time is in ps
w       ionic displacement scaled so that w = E for a static field E
F       Pockels response divided by its electronic part, F = (E + C*w)/E
S       static minus high-frequency permittivity
Time factor exp(-i*omega*t). Damping is given as linewidth gamma/(2 pi).
The reference side integrates the equation of motion of the ions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Given values
C_GIVEN = -0.5
F_TO = 8.0               # THz

# Rough typical values for a gallium arsenide film
EPS_STATIC = 12.9
EPS_INF = 10.9
S = EPS_STATIC - EPS_INF
LINEWIDTH = 0.07         # THz
R_STATIC = 1.5           # pm/V, clamped, sign chosen positive
GROUP_INDEX = 3.5        # probe near 1550 nm
PROBE_NM = 1550.0
GAP_EV = 1.42
FILM_UM = 10.0
SOUND_SPEED = 4800.0     # m/s


def steady_amplitudes(f, linewidth=0.0, fixed_D=False, steps=400):
    """Complex amplitudes of E and w in the periodic driven motion.

    The drive is E = cos(omega t), or D/eps0 = cos(omega t) if fixed_D.
    """
    omega, omega_to = 2*np.pi*f, 2*np.pi*F_TO
    drive = 1/EPS_INF if fixed_D else 1.0
    screening = S/EPS_INF if fixed_D else 0.0
    matrix = np.array([[0.0, 1.0],
                       [-omega_to**2*(1 + screening), -2*np.pi*linewidth]])

    def rate(t, y):
        out = matrix @ y
        out[1, 2] += omega_to**2*drive*np.cos(omega*t)
        return out

    h = 1/(f*steps)
    times = h*np.arange(steps)
    # Two free motions and one forced motion that starts from rest
    y = np.eye(2, 3)
    record = np.empty((steps, 3))
    for i, t in enumerate(times):
        record[i] = y[0]
        k1 = rate(t, y)
        k2 = rate(t + h/2, y + h*k1/2)
        k3 = rate(t + h/2, y + h*k2/2)
        k4 = rate(t + h, y + h*k3)
        y = y + h*(k1 + 2*k2 + 2*k3 + k4)/6
    # Choose the start so that the motion repeats after one period
    start = np.linalg.solve(np.eye(2) - y[:, :2], y[:, 2])
    w = record[:, :2] @ start + record[:, 2]
    field = drive*np.cos(omega*times) - screening*w
    phase = np.exp(1j*omega*times)
    return 2*np.mean(field*phase), 2*np.mean(w*phase)


def modulation(f, C, linewidth=0.0, fixed_D=False):
    field, w = steady_amplitudes(f, linewidth, fixed_D)
    return field + C*w


def F_formula(f, C, linewidth=0.0):
    x = f/F_TO
    return 1 + C/(1 - x**2 - 1j*linewidth/F_TO*x)


def zero_formula(C, f_to=F_TO):
    return f_to*np.sqrt(1 + C)


# Zero located from the equation of motion, for several coefficients
found = {}
for C, low, high in [(-0.7, 4.1, 6.0), (-0.5, 5.0, 7.0),
                     (-0.3, 5.0, 7.5), (0.5, 8.5, 12.0)]:
    found[C] = brentq(lambda f: modulation(f, C).real, low, high)
    assert abs(found[C] - zero_formula(C)) < 1e-5
f0 = zero_formula(C_GIVEN)

# Fixed displacement field D: same zero, although E is screened
found_D = brentq(lambda f: modulation(f, C_GIVEN, fixed_D=True).real, 5, 7)
assert abs(found_D - f0) < 1e-5
field_D, _ = steady_amplitudes(f0, fixed_D=True)
eps_f0 = EPS_INF - S/C_GIVEN
assert abs(1/field_D - eps_f0) < 1e-4

# No real zero for C < -1: the only sign change is at the resonance
for f in (3.0, 5.0, 6.0, 7.0, 9.0, 12.0):
    assert modulation(f, -1.2).real*(F_TO - f) < 0

# Sign pattern for the given coefficient
assert modulation(5.0, C_GIVEN).real > 0
assert modulation(7.0, C_GIVEN).real < 0
assert modulation(9.0, C_GIVEN).real > 0

# Damped response, and the remainder at the undamped zero
for f in (3.0, 5.0, f0, 7.0, 9.0):
    for width in (LINEWIDTH, 0.5):
        difference = modulation(f, C_GIVEN, width) - F_formula(f, C_GIVEN, width)
        assert abs(difference) < 1e-5
gx = LINEWIDTH/F_TO*np.sqrt(1 + C_GIVEN)
remainder = gx/np.hypot(C_GIVEN, gx)
assert abs(abs(modulation(f0, C_GIVEN, LINEWIDTH)) - remainder) < 1e-5
best = minimize_scalar(lambda f: abs(F_formula(f, C_GIVEN, LINEWIDTH))**2,
                       bounds=(5.4, 5.9), method="bounded",
                       options={"xatol": 1e-9})
f_min = best.x
assert abs(modulation(f_min, C_GIVEN, LINEWIDTH)) < remainder

# Film: mean drive field met by a probe pulse moving at its group velocity
def film_factor(length_um, permittivity):
    mismatch = np.sqrt(complex(permittivity)) - GROUP_INDEX
    k = 2*np.pi*f0*1e12*mismatch/const.c*1e-6       # per um
    real = quad(lambda z: np.exp(1j*k*z).real, 0, length_um)[0]
    imag = quad(lambda z: np.exp(1j*k*z).imag, 0, length_um)[0]
    return abs(real + 1j*imag)/length_um


index_f0 = np.sqrt(eps_f0)
null_um = const.c/(f0*1e12*abs(index_f0 - GROUP_INDEX))*1e6
assert film_factor(null_um, eps_f0) < 1e-8
assert film_factor(null_um/2, eps_f0) > 0.5
eps_damped = EPS_INF + S/(1 - (f0/F_TO)**2 - 1j*gx)
_, w_damped = steady_amplitudes(f0, LINEWIDTH)
assert abs(EPS_INF + S*w_damped - eps_damped) < 1e-4
absorption = 4*np.pi*f0*1e12*np.sqrt(eps_damped).imag/const.c/100

# Worked example and neglected effects
r_electronic = R_STATIC/(1 + C_GIVEN)
wavenumber = f0*1e12/const.c/100
quantum_meV = const.h*f0*1e12/const.e*1e3
probe_eV = const.h*const.c/(PROBE_NM*1e-9)/const.e
dispersion = quantum_meV*1e-3/(GAP_EV - probe_eV)
shift_dispersion = zero_formula(C_GIVEN/(1 + dispersion)) - f0
acoustic_GHz = SOUND_SPEED/(2*FILM_UM*1e-6)/1e9
assert acoustic_GHz < 1e-3*f0*1e3

print(f"Faust-Henry coefficient C: {C_GIVEN:.2f} (no unit)")
print(f"transverse optical frequency: {F_TO:.2f} THz")
print(f"cancellation frequency, formula: {f0:.4f} THz")
print(f"cancellation frequency, equation of motion: {found[C_GIVEN]:.4f} THz")
print(f"same, at fixed displacement field: {found_D:.4f} THz")
print(f"cancellation frequency as wavenumber: {wavenumber:.1f} cm^-1")
for C in (-0.7, -0.3, 0.5):
    print(f"zero from equation of motion for C = {C:.1f}: {found[C]:.4f} THz")
print(f"static clamped Pockels coefficient (rough): {R_STATIC:.2f} pm/V")
print("undamped Pockels coefficients: electronic, ionic, total")
for f in (0.0, 3.0, 5.0, f0, 7.0, 9.0):
    total = r_electronic*F_formula(f, C_GIVEN).real
    ionic = total - r_electronic
    print(f"  {f:.3f} THz: {r_electronic:.2f}, {ionic:.2f}, "
          f"{total + 0.0:.2f} pm/V")
print(f"static permittivity (rough): {EPS_STATIC:.1f} (no unit)")
print(f"high-frequency permittivity (rough): {EPS_INF:.1f} (no unit)")
print(f"undamped permittivity at cancellation: {eps_f0:.2f} (no unit)")
print(f"phonon linewidth gamma/(2 pi) (rough): {LINEWIDTH:.3f} THz")
print(f"damped remainder / electronic part: {100*remainder:.2f} %")
print(f"damped remainder: {r_electronic*remainder:.4f} pm/V")
print(f"damped remainder / static total: "
      f"{100*remainder/(1 + C_GIVEN):.2f} %")
print(f"shift of damped minimum from f0: {(f_min - f0)*1e3:.3f} GHz")
for C in (-0.55, -0.45):
    print(f"cancellation frequency if C = {C:.2f}: {zero_formula(C):.3f} THz")
print(f"shift if f_TO rises by 0.1 THz: "
      f"{zero_formula(C_GIVEN, F_TO + 0.1) - f0:.3f} THz")
print(f"drive quantum at cancellation: {quantum_meV:.2f} meV")
print(f"probe wavelength: {PROBE_NM:.0f} nm")
print(f"probe photon energy: {probe_eV:.3f} eV")
print(f"band gap (rough): {GAP_EV:.2f} eV")
print(f"drive quantum / distance of probe from gap: {100*dispersion:.2f} %")
print(f"shift if electronic part grew by that share: "
      f"{shift_dispersion:.3f} THz")
print(f"film thickness: {FILM_UM:.1f} um")
print(f"sound speed (rough): {SOUND_SPEED:.0f} m/s")
print(f"acoustic thickness resonance: {acoustic_GHz:.3f} GHz")
print(f"optical group index (rough): {GROUP_INDEX:.2f} (no unit)")
print(f"drive refractive index at cancellation: {index_f0:.3f} (no unit)")
print(f"drive power absorption at cancellation: {absorption:.1f} cm^-1")
print(f"film factor, mismatch and absorption: "
      f"{film_factor(FILM_UM, eps_damped):.4f} (no unit)")
print(f"film thickness of first mismatch null: {null_um:.1f} um")
print("all tests passed")
```

Output:

```
Faust-Henry coefficient C: -0.50 (no unit)
transverse optical frequency: 8.00 THz
cancellation frequency, formula: 5.6569 THz
cancellation frequency, equation of motion: 5.6569 THz
same, at fixed displacement field: 5.6569 THz
cancellation frequency as wavenumber: 188.7 cm^-1
zero from equation of motion for C = -0.7: 4.3818 THz
zero from equation of motion for C = -0.3: 6.6933 THz
zero from equation of motion for C = 0.5: 9.7980 THz
static clamped Pockels coefficient (rough): 1.50 pm/V
undamped Pockels coefficients: electronic, ionic, total
  0.000 THz: 3.00, -1.50, 1.50 pm/V
  3.000 THz: 3.00, -1.75, 1.25 pm/V
  5.000 THz: 3.00, -2.46, 0.54 pm/V
  5.657 THz: 3.00, -3.00, -0.00 pm/V
  7.000 THz: 3.00, -6.40, -3.40 pm/V
  9.000 THz: 3.00, 5.65, 8.65 pm/V
static permittivity (rough): 12.9 (no unit)
high-frequency permittivity (rough): 10.9 (no unit)
undamped permittivity at cancellation: 14.90 (no unit)
phonon linewidth gamma/(2 pi) (rough): 0.070 THz
damped remainder / electronic part: 1.24 %
damped remainder: 0.0371 pm/V
damped remainder / static total: 2.47 %
shift of damped minimum from f0: -0.650 GHz
cancellation frequency if C = -0.55: 5.367 THz
cancellation frequency if C = -0.45: 5.933 THz
shift if f_TO rises by 0.1 THz: 0.071 THz
drive quantum at cancellation: 23.39 meV
probe wavelength: 1550 nm
probe photon energy: 0.800 eV
band gap (rough): 1.42 eV
drive quantum / distance of probe from gap: 3.77 %
shift if electronic part grew by that share: 0.102 THz
film thickness: 10.0 um
sound speed (rough): 4800 m/s
acoustic thickness resonance: 0.240 GHz
optical group index (rough): 3.50 (no unit)
drive refractive index at cancellation: 3.860 (no unit)
drive power absorption at cancellation: 15.2 cm^-1
film factor, mismatch and absorption: 0.9887 (no unit)
film thickness of first mismatch null: 147.2 um
all tests passed
```
